# Giant Magnetoresistance of Two Identical Layers from the Two-Current Model

**Q.** You claim that turning the magnetization of one layer changes the resistance of a stack of two identical ferromagnetic layers. I doubt it. The material is the same before and after, and so is the thickness. What could change?

**A.** What changes is the combination of layers that a given electron meets. In a ferromagnetic metal the resistance felt by an electron depends on its spin relative to the local magnetization. Call the spin that is in the majority in a layer "up" for that layer, and the other one "down". One layer then has two resistances:

- $R_u$, for its majority carriers (R_up in the numerical output);
- $R_d$, for its minority carriers (R_down in the output).

Both belong to a single layer and a single kind of carrier. Turning a layer around leaves both values as they are, but it exchanges the electrons to which they apply.

**Q.** "Up" now means two different directions in space when the magnetizations are opposed. That invites confusion.

**A.** So I use separate names for the carriers. Fix one axis in space, along which both magnetizations lie, and let channel 1 and channel 2 hold the two spin directions on that axis. The numbers 1 and 2 stay with the electron. The letters $u$ and $d$ describe its relation to the layer it is in.

The current flows perpendicular to the layers, so that every electron crosses both. I use atomic units, $e=\hbar=1$. A resistance is then a drop in electrochemical potential divided by a number current, and its unit is $\hbar/e^2$.

**Q.** Why may I treat the two channels as separate wires? Electrons can flip their spin.

**A.** For now I assume that they do not flip between the outer contacts. This is the central assumption of the two-current model, and we should return to it. I also assume that the response is linear, that the spacer between the layers has negligible resistance, and that at each outer contact both channels have the same potential.

Without flips, the number current in each channel is the same at every depth, because no electron leaves its channel. If channel 1 carries $I_1$ and meets resistances $a$ and $b$ in turn, its potential drops by $aI_1$ and then by $bI_1$. The total drop is

$$V=(a+b)I_1 ,$$

so resistances within a channel add. Both channels share the same contacts, hence the same $V$. If their resistances are $r_1$ and $r_2$, the total current is

$$I=I_1+I_2=\frac{V}{r_1}+\frac{V}{r_2}=V\,\frac{r_1+r_2}{r_1r_2},
\qquad R=\frac{V}{I}=\frac{r_1r_2}{r_1+r_2}.$$

**Q.** Then do the parallel case first.

**A.** With parallel magnetizations, let channel 1 be the majority in both layers. It meets $R_u$ twice, and channel 2 meets $R_d$ twice:

$$r_1=2R_u,\qquad r_2=2R_d .$$

Therefore

$$R_P=\frac{(2R_u)(2R_d)}{2R_u+2R_d}=\frac{2R_uR_d}{R_u+R_d}.$$

If $R_u$ is much smaller than $R_d$, this tends to $2R_u$: channel 1 offers an easy path through the whole stack and carries nearly all the current.

**Q.** And when the second layer is reversed?

**A.** Channel 1 is still the majority in the first layer, but it is the minority in the second. Channel 2 meets the same two values in the opposite order:

$$r_1=R_u+R_d,\qquad r_2=R_d+R_u .$$

Two equal resistances side by side give half of one:

$$R_{AP}=\frac{(R_u+R_d)^2}{2(R_u+R_d)}=\frac{R_u+R_d}{2}.$$

Neither channel now has an easy path all the way through.

**Q.** One easy path has been lost, but so has one hard path. Why should these not compensate?

**A.** Subtract and see. Over the common denominator $2(R_u+R_d)$,

$$R_{AP}-R_P=\frac{R_u+R_d}{2}-\frac{2R_uR_d}{R_u+R_d}
=\frac{(R_u+R_d)^2-4R_uR_d}{2(R_u+R_d)}.$$

The numerator is

$$R_u^2+2R_uR_d+R_d^2-4R_uR_d=R_u^2-2R_uR_d+R_d^2=(R_u-R_d)^2 ,$$

and so

$$R_{AP}-R_P=\frac{(R_u-R_d)^2}{2(R_u+R_d)} .$$

A square cannot be negative, so the antiparallel resistance is never the smaller one in this model. The two changes compensate only if $R_u=R_d$. Otherwise the current gains more from one good path than it loses from one bad path, because it can choose the good one.

Dividing by $R_P$ means multiplying by $(R_u+R_d)/(2R_uR_d)$. The sum cancels:

$$\boxed{\frac{R_{AP}-R_P}{R_P}=\frac{(R_u-R_d)^2}{4R_uR_d}}$$

I call this ratio $G_0$, the subscript recalling that there are no flips.

**Q.** Suppose I had used $R_u$ for the resistance of a whole channel in the parallel state, not for one layer. Would your factor 4 change?

**A.** No. Your values would both be twice mine. The numerator and the denominator of $G_0$ are each quadratic in the resistances, so both grow by a factor of four and the ratio stays the same. The separate formulas for $R_P$ and $R_{AP}$ would change, however, so the convention must be kept when those are used.

**Q.** The formula is also unchanged if I exchange $R_u$ and $R_d$. Is that reasonable?

**A.** Yes. The exchange makes the minority carriers the easy ones, but there is still one easy path in the parallel state and none in the antiparallel state. A measurement of $G_0$ alone therefore cannot tell which spin is scattered less.

Only the quotient $\alpha=R_d/R_u$ matters. Dividing numerator and denominator by $R_u^2$ gives

$$G_0=\frac{(1-\alpha)^2}{4\alpha}.$$

For large $\alpha$ this grows as $\alpha/4$ to leading order, and it has no upper limit. For a weak contrast, write $R_u=\bar R(1-\delta)$ and $R_d=\bar R(1+\delta)$, with $\bar R$ the mean. Then $R_u-R_d=-2\bar R\delta$ and $R_uR_d=\bar R^2(1-\delta^2)$, so

$$G_0=\frac{4\bar R^2\delta^2}{4\bar R^2(1-\delta^2)}=\frac{\delta^2}{1-\delta^2}.$$

The effect starts at second order in $\delta$. A contrast of $\delta=0.1$ gives a ratio of only about 0.01.

**Q.** Some people quote a ratio that can never exceed one. Yours can. Who is right?

**A.** They divide by a different resistance. Taking the difference relative to $R_{AP}$ gives

$$\frac{R_{AP}-R_P}{R_{AP}}=\frac{(R_u-R_d)^2}{2(R_u+R_d)}\cdot\frac{2}{R_u+R_d}
=\left(\frac{R_u-R_d}{R_u+R_d}\right)^2=\delta^2 ,$$

which stays below one for positive resistances. Both ratios describe the same two measurements, and a quoted value means little until the denominator is named.

**Q.** Give me numbers.

**A.** Take round model parameters, not those of a particular metal. Each layer has thickness $t=30$ angstrom and area $A=10000$ angstrom². The channel resistivities are $\rho_u=0.2$ and $\rho_d=1.0$, in units of $(\hbar/e^2)$ angstrom. From $R=\rho t/A$,

$$R_u=\frac{0.2\times30}{10000}=0.0006,\qquad
R_d=\frac{1.0\times30}{10000}=0.0030 ,$$

both in $\hbar/e^2$. In the same unit,

$$R_P=\frac{2\times0.0006\times0.0030}{0.0036}=0.0010,\qquad
R_{AP}=\frac{0.0036}{2}=0.0018 .$$

These are 4.108 ohm and 7.395 ohm. The ratio is

$$G_0=\frac{0.0018-0.0010}{0.0010}=0.80,$$

and the formula agrees: $(0.0024)^2/(4\times0.0006\times0.0030)=0.80$. Relative to $R_{AP}$ the same change is $0.0008/0.0018=0.444$.

With a potential drop of 0.001 eV, the number current is $0.001/0.0010=1.0$ eV/$\hbar$ in the parallel state and $0.001/0.0018=0.556$ eV/$\hbar$ in the antiparallel state. With the drop across the stack itself held fixed, this difference in current reveals the relative orientation of the layers. A real stack of this size would call for a smaller drop, which gives the same ratio because the response is linear. At 0.001 eV the current density in the parallel state is about $2.4\times10^{12}$ A/m², high enough that the current itself could turn a thin magnetic layer. A series resistance much larger than these few ohms, in the wiring or in a transistor, would nearly hide it.

**Q.** You left out the spacer. A real stack needs something between the magnets.

**A.** Let a nonmagnetic spacer add the same resistance $R_s$ to each channel, still without flips. The channel resistances become $2R_u+R_s$ and $2R_d+R_s$ in the parallel state, and $R_u+R_d+R_s$ for both channels in the antiparallel state. Now define

$$R_u'=R_u+\tfrac12R_s,\qquad R_d'=R_d+\tfrac12R_s .$$

The three values are then $2R_u'$, $2R_d'$ and $R_u'+R_d'$. This is the old problem with primed resistances, so the old result applies. The added halves cancel in the difference, $R_u'-R_d'=R_u-R_d$, and

$$\frac{R_{AP}-R_P}{R_P}=\frac{(R_u-R_d)^2}{4\left(R_u+\tfrac12R_s\right)\left(R_d+\tfrac12R_s\right)} .$$

The spacer can only lower the ratio. For $R_s$ much larger than both layer resistances, the ratio falls as $(R_u-R_d)^2/R_s^2$. In the example, a spacer with $R_s=0.0006$ gives

$$\frac{(0.0024)^2}{4\times0.0009\times0.0033}=0.485 ,$$

down from 0.80. Even a spacer no more resistive than the easy channel of one layer matters, because it adds to the very path that carried most of the current.

**Q.** Now the spin flips. If an electron can change channel, your separate wires are a fiction.

**A.** Drop the spacer again, and first ask where flips could have an effect. They transfer a net current only where the two channels have different potentials; at equal potentials, transfers in the two directions balance.

In the parallel state without flips, each channel is uniform along its length, since it meets the same resistivity in both layers. With common contacts, both potentials fall along the same straight line. They are equal at every depth, so allowing flips changes nothing, and $R_P$ stays as it was.

In the antiparallel state, each channel carries $I/2$. Channel 1 loses $R_uI/2$ in the first layer, and channel 2 loses $R_dI/2$. At the centre their potentials differ by

$$\mu_1-\mu_2=\left(V-\frac{R_uI}{2}\right)-\left(V-\frac{R_dI}{2}\right)=(R_d-R_u)\frac{I}{2}.$$

In the example this is $0.0024\times0.5556/2=0.00067$ eV, two thirds of the applied drop. This splitting is called spin accumulation. It drives flips that let electrons leave the channel in which the next layer would be harder to cross.

**Q.** Then calculate the damage. I want more than "flips must be rare".

**A.** Let flips occur evenly throughout both layers, still without a spacer. Put the contacts at $x=0$ and $x=2t$, with the layers meeting at $x=t$. For channel $c$, Ohm's law reads

$$\frac{d\mu_c}{dx}=-\frac{\rho_c}{A}I_c ,$$

with the minus sign because electrons flow towards lower $\mu$. Let $D=\mu_1-\mu_2$, and let the net transfer from channel 1 to channel 2 per unit length be $\gamma D$, with a constant $\gamma>0$:

$$\frac{dI_1}{dx}=-\gamma D,\qquad \frac{dI_2}{dx}=+\gamma D .$$

The total current $I=I_1+I_2$ is conserved. Subtracting the two forms of Ohm's law, and then differentiating within a layer, gives

$$D'=-\frac{\rho_1I_1-\rho_2I_2}{A},\qquad
D''=\frac{\gamma(\rho_1+\rho_2)}{A}D=\frac{D}{l^2},\qquad
l^2=\frac{A}{\gamma(\rho_u+\rho_d)} .$$

The length $l$ is the spin diffusion length. It is the same in both layers, since reversal merely exchanges $\rho_1$ and $\rho_2$.

**Q.** A second-order equation in each layer needs boundary conditions.

**A.** At the contacts $D=0$. At the centre the potentials and the channel currents are continuous. Symmetry supplies the rest: in the antiparallel state, reflect the stack about its centre, exchange the channels, and replace each $\mu$ by $V-\mu$, with the right contact at zero. The resistivities, the flip law and the contact potentials all return to what they were.

The solution is unique. The difference of two solutions would have zero potential at both contacts and so receive no power, yet any current in it would dissipate power. The solution must therefore map onto itself, which means $I_1(x)=I_2(2t-x)$. At the centre both currents equal $I/2$.

In the first layer, where $\rho_1=\rho_u$ and $\rho_2=\rho_d$, the solution that vanishes at $x=0$ is

$$D(x)=D_c\,\frac{\sinh(x/l)}{\sinh(t/l)},$$

with $D_c$ the value at the centre. Its slope just before the centre must agree with the expression for $D'$:

$$\frac{D_c}{l}\,\frac{\cosh(t/l)}{\sinh(t/l)}=\frac{(\rho_d-\rho_u)I}{2A}.$$

Solving for $D_c$, and using $\rho/A=R/t$, gives

$$D_c=(R_d-R_u)\frac{I}{2}\,F,\qquad F=\frac{\tanh(t/l)}{t/l}.$$

**Q.** That is the splitting. I asked about the resistance.

**A.** Average the two potentials with the channel conductivities as weights:

$$M=\frac{\mu_1/\rho_1+\mu_2/\rho_2}{1/\rho_1+1/\rho_2}=\frac{\rho_2\mu_1+\rho_1\mu_2}{\rho_u+\rho_d}.$$

Adding the two channel currents from Ohm's law gives

$$I=-A\left(\frac{\mu_1'}{\rho_1}+\frac{\mu_2'}{\rho_2}\right)
=-A\left(\frac1{\rho_u}+\frac1{\rho_d}\right)M' .$$

So $M$ falls linearly in each layer, by $I\,R_uR_d/(R_u+R_d)$. Two layers contribute $IR_P$. At the centre the potentials are continuous, but the weights are exchanged, so $M$ jumps down by

$$\frac{\rho_d\mu_1+\rho_u\mu_2}{\rho_u+\rho_d}-\frac{\rho_u\mu_1+\rho_d\mu_2}{\rho_u+\rho_d}
=\frac{\rho_d-\rho_u}{\rho_u+\rho_d}D_c=\frac{R_d-R_u}{R_u+R_d}D_c .$$

At the contacts $M$ equals the common potential, so the total drop is $V=IR_P$ plus this jump. Inserting $D_c$ and dividing by $I$ gives

$$R_{AP}=R_P+\frac{(R_u-R_d)^2}{2(R_u+R_d)}F,
\qquad \frac{R_{AP}-R_P}{R_P}=G_0F .$$

The extra resistance of the antiparallel state is thus tied to the spin accumulation at the centre.

**Q.** Does this return your first result when it should?

**A.** For $t\ll l$, the expansion $\tanh z\approx z-z^3/3$ gives $F\approx1-t^2/(3l^2)$, which tends to one. With outer contacts that hold both channels at the same potential, as assumed here, this is the condition for the two-current formula: each layer must be thin compared with the spin diffusion length.

For $t\gg l$, $\tanh(t/l)$ tends to one and $F\approx l/t$. The difference in resistance then becomes

$$R_{AP}-R_P\approx\frac{(\rho_d-\rho_u)^2\,l}{2A(\rho_u+\rho_d)},$$

which no longer depends on $t$. Only a region of thickness about $l$ on each side of the centre contributes, while $R_P$ keeps growing with $t$.

For the 30 angstrom layers of the example:

- $l=300$ angstrom gives $F=0.997$ and a ratio of 0.797;
- $l=30$ angstrom gives $F=0.762$ and a ratio of 0.609;
- $l=10$ angstrom gives $F=0.332$ and a ratio of 0.265.

In this model, a layer as thick as the spin diffusion length therefore still keeps about three quarters of the flip-free ratio.

The local Ohm's law used here also requires a mean free path short compared with $l$. In a free-electron metal with the resistivities of the example, the majority carriers would have a mean free path of the order of 100 angstrom or more. The two shorter values of $l$ therefore illustrate the formula and do not describe such a metal, and even $l=300$ angstrom meets the condition only marginally.

The same mean free path exceeds the layer thickness of 30 angstrom. In that case even contacts that hold both channels at the same potential add a resistance to each channel, and in such a metal it would be larger than $R_u$. If it is the same for both spins, it lowers the ratio as the resistance of a spacer does. For a Fermi wave number of about 1.4 per angstrom, as in copper, the two contacts together add about 0.004 to each channel, and the ratio falls to about 0.1. In a ferromagnet this resistance can differ between the spins; it then changes the contrast between the channels and can move the ratio in either direction. The value 0.80 therefore belongs to the model, in which the contacts themselves have no resistance.

**Q.** You have used the same ideas throughout. Is there a check that does not rely on your series rule or your hyperbolic functions?

**A.** Yes. Cut each layer into slices, give each channel a potential at every cut, and require that the currents at each such node balance, including the flip current to the other channel. Solving these linear equations gives the network values in the numerical output. They were tested against the basic ratio and the spacer formula for several resistance pairs, and against the factor $F$ for the three diffusion lengths above. The last comparison has a small slicing error and was required to agree within 0.02 percent of the predicted ratio.

This checks the algebra and the solution of the model. It does not show that a given device obeys the model.

**Q.** When would a device not obey it?

**A.** Several assumptions can fail separately:

- If the current runs along the layers, it does not pass through them one after the other, and the series rule loses its basis.
- If the leads do not hold both channels at the same potential at the outer contacts, the spin accumulation extends into them. With leads of a metal such as copper, where spins flip rarely, the difference in resistance can then be much smaller than the formula says, even for thin layers.
- If the magnetizations are neither parallel nor antiparallel, a spin state of one layer is a mixture of the two spin states of the other, and two fixed channels do not suffice.
- If the layers differ, the two antiparallel channels are in general unequal, and the step that halved their common resistance fails.

Interfaces are less of an obstacle. If each layer has the same spin-dependent interface resistance, and flips are negligible, it adds in series to $R_u$ and $R_d$. The boxed formula then holds with these enlarged values.

## Values computed for the example and the checks

```
layer thickness t = 30.0 angstrom
area A = 10000 angstrom^2
majority resistivity = 0.20 (hbar/e^2) angstrom
minority resistivity = 1.00 (hbar/e^2) angstrom
potential drop = 0.0010 eV
R_up (one layer) = 0.000600 hbar/e^2
R_down (one layer) = 0.003000 hbar/e^2
unit hbar/e^2 = 4108.24 ohm
R_P from network = 0.001000 hbar/e^2 = 4.108 ohm
R_AP from network = 0.001800 hbar/e^2 = 7.395 ohm
(R_AP-R_P)/R_P from network = 0.800000 (no unit)
(R_AP-R_P)/R_P from formula = 0.800000 (no unit)
(R_AP-R_P)/R_AP from network = 0.444444 (no unit)
number current, parallel = 1.000000 eV/hbar
number current, antiparallel = 0.555556 eV/hbar
central splitting, antiparallel = 0.0006667 eV
spacer resistance per channel = 0.000600 hbar/e^2
ratio with spacer, network = 0.4848 (no unit)
l = 300 angstrom: tanh(t/l)/(t/l) = 0.9967, network ratio = 0.7973 (no unit)
l = 30 angstrom: tanh(t/l)/(t/l) = 0.7616, network ratio = 0.6093 (no unit)
l = 10 angstrom: tanh(t/l)/(t/l) = 0.3317, network ratio = 0.2653 (no unit)
```
